# Why initial-bond-counting solid-on-solid models have no Ehrlich-Schwoebel barrier: a program that tests the result

```python
"""
Result under test: if H = -E_N * (number of lateral bonds) and each hop costs
E_S + n*E_N, with n the INITIAL lateral bonds, all saddles of a moving atom lie
at H(surface without atom) + E_S: there is no Ehrlich-Schwoebel (ES) barrier.
An atomistic fcc(100) step shows what this rule leaves out.
E_ES: edge saddle minus terrace saddle; s = exp(-E_ES/kT); L: terrace sites.
Atomistic lengths are in nearest-neighbour spacings, energies in eV.
The Morse parameters are a rough strontium-like model, not a fit to surfaces.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.ndimage import label
from scipy.optimize import minimize_scalar

rng = np.random.default_rng(7)

# ---------- SOS saddle levels on random two-dimensional surfaces ----------
def lateral_bonds(h):
    return sum(np.minimum(h, np.roll(h, 1, axis)).sum() for axis in (0, 1))

def neighbours(site, size):
    i, j = site
    return [((i+1) % size, j), ((i-1) % size, j),
            (i, (j+1) % size), (i, (j-1) % size)]

def initial_bonds(h, site):
    return sum(h[nb] >= h[site] for nb in neighbours(site, len(h)))

sos_es, sos_en = 0.7, 0.23
worst_saddle, hop_count, level_changes = 0.0, 0, 0
for _ in range(12):
    h = rng.integers(1, 5, (6, 6))
    for site in np.ndindex(h.shape):
        removed = h.copy()
        removed[site] -= 1
        common = -sos_en*lateral_bonds(removed) + sos_es
        forward = (-sos_en*lateral_bonds(h) + sos_es
                   + sos_en*initial_bonds(h, site))
        for target in neighbours(site, 6):
            after = removed.copy()
            after[target] += 1
            backward = (-sos_en*lateral_bonds(after) + sos_es
                        + sos_en*initial_bonds(after, target))
            worst_saddle = max(worst_saddle, abs(forward-common),
                               abs(backward-common))
            hop_count += 1
            level_changes += int(after[target] != h[site])
assert worst_saddle < 1e-10 and level_changes > 100

# ---------- Full master equation: equilibrium does not reveal E_ES ----------
def master_equation(extra, bond=1.5, columns=4, atoms=5):
    states = [q for q in itertools.product(range(atoms+1), repeat=columns)
              if sum(q) == atoms]
    index = {q: i for i, q in enumerate(states)}
    generator = np.zeros((len(states), len(states)))
    for q in states:
        for i in range(columns):
            if q[i] == 0:
                continue
            n = sum(q[(i+d) % columns] >= q[i] for d in (-1, 1))
            for d in (-1, 1):
                j = (i+d) % columns
                new = list(q)
                new[i] -= 1
                new[j] += 1
                rate = np.exp(-bond*n - extra*(new[j] != q[i]))
                generator[index[tuple(new)], index[q]] += rate
                generator[index[q], index[q]] -= rate
    system = generator.copy()
    system[-1] = 1
    rhs = np.zeros(len(states))
    rhs[-1] = 1
    stationary = np.linalg.solve(system, rhs)
    weights = np.array([np.exp(bond*sum(min(q[i], q[(i+1) % columns])
                        for i in range(columns))) for q in states])
    error = np.max(np.abs(stationary-weights/weights.sum()))
    gap = np.sort(-np.linalg.eigvals(generator).real)[1]
    return error, gap

eq_error_0, gap_0 = master_equation(0.0)
eq_error_es, gap_es = master_equation(2.0)
assert max(eq_error_0, eq_error_es) < 1e-10
assert 0 < gap_es < gap_0

# ---------- First-arrival walk generated from staircase heights ----------
def terrace_walk(L, extra_over_kt, bond_over_kt=2.0):
    def height(x):
        return 1 if x < 1 else (0 if x <= L else -1)
    def bonds(x):
        return sum(height(x+d) >= height(x)+1 for d in (-1, 1))
    free = [x for x in range(1, L+2) if bonds(x) == 0]
    row = {x: i for i, x in enumerate(free)}
    matrix = np.zeros((len(free), len(free)))
    exit_down = np.zeros(len(free))
    for x in free:
        for y in (x-1, x+1):
            rate = np.exp(-bond_over_kt*bonds(x)
                          - extra_over_kt*(height(x) != height(y)))
            matrix[row[x], row[x]] += rate
            if y in row:
                matrix[row[x], row[y]] -= rate
            elif y > L:
                exit_down[row[x]] += rate
    solved_p = np.linalg.solve(matrix, exit_down)
    solved_t = np.linalg.solve(matrix, np.ones(len(free)))
    p = np.zeros(L)
    for x in free:
        p[x-1] = solved_p[row[x]]
    starts = np.arange(1, L+1)
    displacement = np.mean(1 + L*p - starts)
    return p, displacement, solved_t.sum()/L

for L in (5, 20):
    for extra in (-1.0, 0.0, 1.5, 4.0):
        p, displacement, _ = terrace_walk(L, extra)
        resistance = np.exp(extra)
        predicted = np.arange(L)/(L-1+resistance)
        shift = -(L-1)*(resistance-1)/(2*(L-1+resistance))
        assert np.allclose(p, predicted, atol=1e-10)
        assert abs(displacement-shift) < 1e-9

# ---------- Bulk crystal and pair potential ----------
spacing_nm, cohesion, kappa = 0.43, 1.7, 4.0
temperature, mass_u, terrace_sites, flux = 150.0, 87.62, 20, 0.01
layer = 1/np.sqrt(2)
lattice = np.array([(i+0.5*(k % 2), j+0.5*(k % 2), k*layer)
                    for i in range(-9, 10) for j in range(-9, 10)
                    for k in range(-11, 12)])
bulk_r = np.linalg.norm(lattice, axis=1)
bulk_r = bulk_r[(bulk_r > 0.1) & (bulk_r < 7)]

def morse(r, pot):
    depth, decay, rmin = pot
    e = np.exp(-decay*(r-rmin))
    return depth*(e*e-2*e)

def make_morse(decay):
    ratio = (np.sum(bulk_r*np.exp(-decay*bulk_r))
             / np.sum(bulk_r*np.exp(-2*decay*bulk_r)))
    rmin = np.log(ratio)/decay
    depth = -cohesion/(0.5*morse(bulk_r, (1.0, decay, rmin)).sum())
    return depth, decay, rmin

pot = make_morse(kappa)
def bulk_energy(scale):
    return 0.5*morse(scale*bulk_r, pot).sum()
d = 1e-3
slope = (bulk_energy(1+d)-bulk_energy(1-d))/(2*d)
curvature = (bulk_energy(1+d)-2*bulk_energy(1)+bulk_energy(1-d))/d**2
assert abs(slope) < 1e-3 and curvature > 0
atom_volume = (spacing_nm*1e-9)**3/np.sqrt(2)
bulk_modulus = curvature*const.e/(9*atom_volume)/1e9

def substrate(radius, step):
    keep = (lattice[:, 2] < 1e-8)
    keep &= np.linalg.norm(lattice-np.array([0, 0.5, 0]), axis=1) < radius
    if step:
        keep &= ~((np.abs(lattice[:, 2]) < 1e-8) & (lattice[:, 0] > 1e-8))
    return lattice[keep]

def interactions(X, Y, potential, same=False):
    depth, decay, rmin = potential
    r2 = ((X**2).sum(-1)[..., None] + (Y**2).sum(-1)[..., None, :]
          - 2*X @ np.swapaxes(Y, -1, -2))
    if same:
        r2 = r2 + 1e4*np.eye(X.shape[-2])
    r = np.sqrt(np.maximum(r2, 1e-4))
    e = np.exp(-decay*(r-rmin))
    energy = depth*(e*e-2*e).sum((-1, -2))
    weight = 2*decay*depth*(e-e*e)/r
    force = -(weight.sum(-1)[..., None]*X-weight @ Y)
    return (0.5*energy if same else energy), force

def energy_force(X, fixed, potential):
    energy, force = interactions(X, fixed, potential)
    if X.shape[-2] > 1:
        e2, f2 = interactions(X, X, potential, same=True)
        energy, force = energy+e2, force+f2
    return energy, force

def hessian(X, fixed, potential):
    depth, decay, rmin = potential
    n = len(X)
    vector = X[:, None]-np.vstack([X, fixed])[None]
    r = np.linalg.norm(vector, axis=2)
    r[np.arange(n), np.arange(n)] = 100.0   # no self-interaction
    e = np.exp(-decay*(r-rmin))
    first = 2*decay*depth*(e-e*e)
    second = 2*decay**2*depth*(2*e*e-e)
    block = (((second-first/r)/r**2)[..., None, None]
             * vector[..., :, None]*vector[..., None, :]
             + (first/r)[..., None, None]*np.eye(3))
    matrix = -block[:, :n].transpose(0, 2, 1, 3).copy()
    for i in range(n):
        matrix[i, :, i, :] += block[i].sum(0)
    return matrix.reshape(3*n, 3*n)

def stationary_point(X, fixed, potential, direction=None):
    """Minimum, or saddle reached by climbing the mode along direction."""
    X = np.array(X, float)
    saddle = direction is not None
    for _ in range(250):
        energy, force = energy_force(X[None], fixed, potential)
        values, modes = np.linalg.eigh(hessian(X, fixed, potential))
        residual = np.max(np.abs(force))
        if residual < 1e-7:
            break
        step = (modes.T @ force.ravel())/np.maximum(np.abs(values), 0.1)
        if saddle:
            followed = np.argmax(np.abs(modes.T @ direction))
            step[followed] *= -1
            direction = modes[:, followed]
        move = modes @ step
        move *= min(1.0, 0.08/np.linalg.norm(move))
        X += move.reshape(-1, 3)
    assert residual < 1e-5, "stationary point not reached"
    assert np.sum(values < 0) == int(saddle), "wrong number of unstable modes"
    return X, energy[0], residual

def equal_spacing(path, count):
    lengths = np.sqrt((np.diff(path, axis=0)**2).sum((1, 2)))
    arc = np.concatenate([[0], np.cumsum(lengths)])
    target = np.linspace(0, arc[-1], count)
    i = np.clip(np.searchsorted(arc, target, side="right")-1, 0, len(arc)-2)
    fraction = ((target-arc[i])/lengths[i])[:, None, None]
    return (1-fraction)*path[i]+fraction*path[i+1]

def saddle_path(points, fixed, potential, images=13, steps=500):
    """Energies at start, saddle and end; path excess; saddle force."""
    points = [np.array(q, float) for q in points]
    points[0], start_energy, _ = stationary_point(points[0], fixed, potential)
    points[-1], end_energy, _ = stationary_point(points[-1], fixed, potential)
    path = equal_spacing(np.array(points), images)
    dt = 0.04/potential[1]
    for _ in range(steps):
        _, force = energy_force(path[1:-1], fixed, potential)
        path[1:-1] += np.clip(dt*force, -0.03, 0.03)
        path = equal_spacing(path, images)
    # Sampling between images makes the path maximum a bound on the barrier.
    fractions = np.linspace(0, 1, 21)[:, None, None]
    highest = -np.inf
    for left, right in zip(path[:-1], path[1:]):
        segment = (1-fractions)*left+fractions*right
        energy, _ = energy_force(segment, fixed, potential)
        if energy.max() > highest:
            highest = energy.max()
            top = segment[np.argmax(energy)].copy()
            direction = (right-left).ravel()
    direction /= np.linalg.norm(direction)
    _, saddle_energy, residual = stationary_point(top, fixed, potential, direction)
    excess = highest-saddle_energy
    assert -0.003 < excess < 0.04, "path does not support this saddle"
    assert saddle_energy > max(start_energy, end_energy)
    return np.array([start_energy, saddle_energy, end_energy]), excess, residual

upper = np.array([-0.5, 0.5, layer])
terrace_route = [upper, [0, 0.5, 0.88], [0.5, 0.5, layer]]
edge_route = [upper, [0, 0.5, 0.88], [0.5, 0.35, 0.65], [1, 0, 0]]

def frozen_paths(radius, potential):
    result = []
    for step, route in ((False, terrace_route), (True, edge_route)):
        energy, _, _ = saddle_path([[q] for q in route],
                                   substrate(radius, step), potential)
        result.append(energy)
    return result

flat, edge = frozen_paths(5.5, pot)
terrace_barrier = flat.max()-flat[0]
edge_es = edge.max()-flat.max()
edge_site_shift = edge[0]-flat[0]
step_binding = flat[0]-edge[-1]
flat_small, edge_small = frozen_paths(4.5, pot)
cluster_shift = (edge_small.max()-flat_small.max())-edge_es
assert terrace_barrier > 0 and step_binding > 0 and edge_es > 0
assert abs(cluster_shift) < 0.01

# Lost attraction ahead of the crossing plane, calculated atom by atom.
full, stepped = substrate(5.5, False), substrate(5.5, True)
def point_energy(point, atoms):
    return morse(np.linalg.norm(atoms-np.array(point), axis=1), pot).sum()
bridge = minimize_scalar(lambda z: point_energy((0, 0.5, z), full),
                         bounds=(0.6, 1.3), method="bounded")
edge_plane = minimize_scalar(lambda z: point_energy((0, 0.5, z), stepped),
                             bounds=(0.6, 1.3), method="bounded")
assert abs(bridge.fun-flat.max()) < 0.002
assert edge_plane.fun > bridge.fun
assert edge.max() >= edge_plane.fun-0.002
missing = full[(np.abs(full[:, 2]) < 1e-8) & (full[:, 0] > 1e-8)]
missing_r = np.linalg.norm(missing-np.array([0, 0.5, bridge.x]), axis=1)
missing_energy = -morse(missing_r, pot)
lost_attraction = missing_energy.sum()
nearest_two_share = missing_energy[np.argsort(missing_r)[:2]].sum()/lost_attraction
assert np.all(missing_energy > 0) and nearest_two_share > 0.5

short_flat, short_edge = frozen_paths(5.5, make_morse(8.0))
short_ratio = ((short_edge.max()-short_flat.max())
               / (short_flat.max()-short_flat[0]))
long_ratio = edge_es/terrace_barrier
assert short_ratio < long_ratio

# ---------- Independent minimax saddle from flooding a 3D energy grid ----------
gx, gy, gz = (np.linspace(-0.55, 1.05, 65), np.linspace(0, 0.5, 21),
              np.linspace(-0.1, 1.4, 61))
def flood(energy_function, end):
    grid = np.empty((len(gx), len(gy), len(gz)))
    yy, zz = np.meshgrid(gy, gz, indexing="ij")
    for i, x in enumerate(gx):
        points = np.stack([np.full(yy.size, x), yy.ravel(), zz.ravel()], axis=1)
        grid[i] = energy_function(points).reshape(yy.shape)
    def nearest(point):
        return tuple(int(np.argmin(abs(g-q))) for g, q in zip((gx, gy, gz), point))
    start, finish = nearest(upper), nearest(end)
    low, high = max(grid[start], grid[finish]), 1.0
    for _ in range(20):
        level = (low+high)/2
        regions, _ = label(grid <= level, structure=np.ones((3, 3, 3)))
        if regions[start] and regions[start] == regions[finish]:
            high = level
        else:
            low = level
    return high

flood_atoms = substrate(5.0, True)
def morse_points(points):
    r2 = ((points**2).sum(1)[:, None]+(flood_atoms**2).sum(1)
          - 2*points @ flood_atoms.T)
    return morse(np.sqrt(np.maximum(r2, 0.04)), pot).sum(1)
flood_edge = flood(morse_points, (1, 0, 0))
assert abs(flood_edge-edge.max()) < 0.012   # finite 0.025-spacing grid

# ---------- Direct hop in a many-body (second-moment) potential ----------
rep, hop = 9.0, 2.5
er, eh = np.exp(-rep*(bulk_r-1)), np.exp(-2*hop*(bulk_r-1))
root = np.sqrt(eh.sum())
rep_amp, bond_amp = np.linalg.solve(
    [[er.sum(), -root], [-rep*(bulk_r*er).sum(), hop*(bulk_r*eh).sum()/root]],
    [-cohesion, 0])
def second_moment_energy(step):
    atoms, environment = substrate(4.2, step), substrate(7.0, step)
    r = np.linalg.norm(atoms[:, None]-environment[None], axis=2)
    density = np.where(r > 0.1, np.exp(-2*hop*(r-1)), 0).sum(1)
    def energy(points):
        r2 = ((points**2).sum(1)[:, None]+(atoms**2).sum(1)-2*points @ atoms.T)
        distance = np.sqrt(np.maximum(r2, 0.04))
        added = np.exp(-2*hop*(distance-1))
        return (2*rep_amp*np.exp(-rep*(distance-1)).sum(1)
                - bond_amp*np.sqrt(added.sum(1))
                - bond_amp*(np.sqrt(density+added)-np.sqrt(density)).sum(1))
    return energy
many_flat_energy = second_moment_energy(False)
many_flat = flood(many_flat_energy, (0.5, 0.5, layer))
many_edge = flood(second_moment_energy(True), (1, 0, 0))
many_es = many_edge-many_flat
many_hollow = minimize_scalar(
    lambda z: many_flat_energy(np.array([[-0.5, 0.5, z]]))[0],
    bounds=(0.4, 1.1), method="bounded").fun
many_barrier = many_flat-many_hollow

# ---------- Relaxed direct hop and exchange ----------
def relaxed_path(kind, free_radius):
    atoms = substrate(free_radius+2.6, kind != "terrace")
    mobile = np.linalg.norm(atoms-np.array([0, 0.25, 0]), axis=1) < free_radius
    moving, fixed = atoms[mobile], atoms[~mobile]
    if kind == "exchange":
        edge_index = int(np.argmin(np.linalg.norm(moving, axis=1)))
        end = moving.copy()
        end[edge_index] = [1, 0, 0]
        middle = moving.copy()
        middle[edge_index] = [0.5, 0, 0.15]
        points = [np.vstack([upper, moving]),
                  np.vstack([[-0.25, 0.25, 0.40], middle]),
                  np.vstack([[0, 0, 0], end])]
    else:
        route = terrace_route if kind == "terrace" else edge_route
        points = [np.vstack([q, moving]) for q in route]
    energy, excess, residual = saddle_path(points, fixed, pot)
    return energy, excess, residual, len(moving)+1

relaxed_flat, ex_flat, res_flat, _ = relaxed_path("terrace", 1.8)
relaxed_hop, ex_hop, res_hop, _ = relaxed_path("hop", 1.8)
relaxed_exchange, ex_exchange, res_exchange, free_count = relaxed_path("exchange", 1.8)
large_exchange, ex_large, res_large, large_count = relaxed_path("exchange", 2.3)
assert abs(relaxed_hop[0]-relaxed_exchange[0]) < 0.003
assert abs(relaxed_hop[-1]-relaxed_exchange[-1]) < 0.003
barriers = [q.max()-q[0] for q in
            (relaxed_flat, relaxed_hop, relaxed_exchange, large_exchange)]
best_es = min(barriers[1], barriers[2])-barriers[0]+edge_site_shift

# ---------- Rates and neglected effects in the worked example ----------
kt = const.k*temperature/const.e
hollow_z = minimize_scalar(lambda z: point_energy((-0.5, 0.5, z), full),
                           bounds=(0.4, 1.1), method="bounded").x
dx = 0.01
well_curvature = sum(c*point_energy((-0.5+q*dx, 0.5, hollow_z), full)
                     for q, c in ((-1, 1), (0, -2), (1, 1)))/dx**2
omega = np.sqrt(well_curvature*const.e/(spacing_nm*1e-9)**2
                / (mass_u*const.atomic_mass))
attempt = omega/(2*np.pi)
hop_rate = attempt*np.exp(-terrace_barrier/kt)
detach_rate = hop_rate*np.exp(-step_binding/kt)
tunnel_temperature = const.hbar*omega/(2*np.pi*const.k)
cases = [("zero", 0.0), ("round 0.02 eV", 0.02),
         ("frozen direct hop", edge_es), ("lowest relaxed route (smaller free region)", best_es)]
walks = [terrace_walk(terrace_sites, energy/kt) for _, energy in cases]
residence = walks[2][2]/hop_rate
arrival_interval = 1/(flux*terrace_sites**2)

print(f"SOS hops tested: {hop_count}; level-changing: {level_changes}")
print(f"largest SOS saddle mismatch: {worst_saddle:.1e} eV")
print(f"equilibrium error without / with ES: {eq_error_0:.1e} / {eq_error_es:.1e}")
print(f"slowest relaxation rate without / with ES: {gap_0:.4f} / {gap_es:.4f} (hop units)")
print(f"input spacing: {spacing_nm:.2f} nm; cohesion: {cohesion:.2f} eV")
print(f"input range kappa: {kappa:.1f}; temperature: {temperature:.0f} K")
print(f"Morse depth: {pot[0]:.4f} eV; minimum: {pot[2]*spacing_nm:.4f} nm")
print(f"model bulk modulus: {bulk_modulus:.1f} GPa")
print(f"frozen terrace barrier: {terrace_barrier:.4f} eV")
print(f"frozen terrace saddle energy: {flat.max():.4f} eV")
print(f"frozen edge saddle energy: {edge.max():.4f} eV")
print(f"frozen direct-hop E_ES: {edge_es:.4f} eV")
print(f"edge-site energy shift: {edge_site_shift:.4f} eV")
print(f"binding at lower step: {step_binding:.4f} eV")
print(f"lost attraction at terrace saddle point: {lost_attraction:.4f} eV")
print(f"share from two nearest missing atoms: {100*nearest_two_share:.1f} %")
print(f"their distance: {missing_r.min():.3f} spacings")
print(f"E_ES / terrace barrier, kappa=4: {long_ratio:.3f}")
print(f"E_ES / terrace barrier, kappa=8: {short_ratio:.3f}")
print(f"edge saddle from grid flooding: {flood_edge:.4f} eV")
print(f"E_ES shift, cluster radius 5.5 to 4.5 spacings: {1000*cluster_shift:.2f} meV")
print(f"second-moment terrace barrier: {many_barrier:.3f} eV")
print(f"second-moment direct-hop E_ES (grid estimate): {many_es:.3f} eV")
print(f"relaxed terrace barrier: {barriers[0]:.4f} eV")
print(f"relaxed direct descent barrier: {barriers[1]:.4f} eV")
print(f"relaxed exchange barrier: {barriers[2]:.4f} eV")
print(f"exchange shift, {free_count} to {large_count} free atoms: {1000*(barriers[3]-barriers[2]):.2f} meV")
print(f"largest relaxed-saddle force: {max(res_flat,res_hop,res_exchange,res_large):.1e} eV/spacing")
print(f"largest path maximum above saddle: {1000*max(ex_flat,ex_hop,ex_exchange,ex_large):.2f} meV")
print(f"terrace: {terrace_sites} sites = {terrace_sites*spacing_nm:.2f} nm")
for (name, energy), (p, displacement, _) in zip(cases, walks):
    print(f"{name}: E_ES={energy:.4f} eV, s={np.exp(-energy/kt):.3e}")
    print(f"  down={p.mean():.3e}, displacement={displacement*spacing_nm:.4f} nm")
print(f"attempt frequency: {attempt:.3e} 1/s")
print(f"terrace hop rate per direction: {hop_rate:.3e} 1/s")
print(f"step detachment rate over flat-terrace saddle: {detach_rate:.3e} 1/s")
print(f"mean terrace residence, frozen ES: {residence:.3e} s")
print(f"input flux: {flux:.3f} layers/s")
print(f"arrival interval on {terrace_sites} x {terrace_sites} sites: {arrival_interval:.3f} s")
print(f"tunnelling crossover estimate from well frequency: {tunnel_temperature:.2f} K")
print("all tests passed")
```

Output:

```
SOS hops tested: 1728; level-changing: 1410
largest SOS saddle mismatch: 1.1e-14 eV
equilibrium error without / with ES: 2.8e-16 / 9.2e-16
slowest relaxation rate without / with ES: 0.3986 / 0.0799 (hop units)
input spacing: 0.43 nm; cohesion: 1.70 eV
input range kappa: 4.0; temperature: 150 K
Morse depth: 0.1902 eV; minimum: 0.4635 nm
model bulk modulus: 18.2 GPa
frozen terrace barrier: 0.2362 eV
frozen terrace saddle energy: -0.9460 eV
frozen edge saddle energy: -0.6770 eV
frozen direct-hop E_ES: 0.2690 eV
edge-site energy shift: 0.0565 eV
binding at lower step: 0.3645 eV
lost attraction at terrace saddle point: 0.2038 eV
share from two nearest missing atoms: 85.8 %
their distance: 1.410 spacings
E_ES / terrace barrier, kappa=4: 1.139
E_ES / terrace barrier, kappa=8: 0.139
edge saddle from grid flooding: -0.6764 eV
E_ES shift, cluster radius 5.5 to 4.5 spacings: -0.00 meV
second-moment terrace barrier: 0.212 eV
second-moment direct-hop E_ES (grid estimate): 0.106 eV
relaxed terrace barrier: 0.1896 eV
relaxed direct descent barrier: 0.4354 eV
relaxed exchange barrier: 0.3207 eV
exchange shift, 20 to 38 free atoms: -28.95 meV
largest relaxed-saddle force: 4.1e-08 eV/spacing
largest path maximum above saddle: 0.46 meV
terrace: 20 sites = 8.60 nm
zero: E_ES=0.0000 eV, s=1.000e+00
  down=4.750e-01, displacement=0.0000 nm
round 0.02 eV: E_ES=0.0200 eV, s=2.128e-01
  down=4.009e-01, displacement=-0.6375 nm
frozen direct hop: E_ES=0.2690 eV, s=9.189e-10
  down=8.729e-09, displacement=-4.0850 nm
lowest relaxed route (smaller free region): E_ES=0.1876 eV, s=4.975e-07
  down=4.726e-06, displacement=-4.0850 nm
attempt frequency: 1.072e+12 1/s
terrace hop rate per direction: 1.245e+04 1/s
step detachment rate over flat-terrace saddle: 7.075e-09 1/s
mean terrace residence, frozen ES: 9.920e-03 s
input flux: 0.010 layers/s
arrival interval on 20 x 20 sites: 0.250 s
tunnelling crossover estimate from well frequency: 8.19 K
all tests passed
```
